# Silica thickness from ion-beam oxygen counts and adsorbed water: a numerical check

```python
# Result under test: an ion beam counts oxygen atoms per area, N_O. With
# c = 4.5e15 O/(cm2 nm) the silica-equivalent thickness is t = N_O / c, and
# N_w adsorbed water molecules per area add a spurious N_w / c (0.22 nm for
# 1e15 per cm2), independent of the oxide thickness.
# Counts: N_O = (gross - background) / (ions * solid_angle * cross_section),
# taking the whole oxygen peak to lie in the oxygen window and none of it in
# the window that gives the background.
# Example: 1 MeV He ions, normal incidence on Si(100), detection at 100 degrees.
import numpy as np
from scipy import constants as C
from scipy.integrate import quad
from scipy.optimize import brentq
from pyscf import gto, scf

# ---------- inputs ----------
conv = 4.5e15              # O atoms per cm2 per nm of silica
water = 1.0e15             # water molecules per cm2
E = 1.0                    # beam energy, MeV
theta = np.radians(100.0)  # laboratory scattering angle
charge = 50e-6             # collected beam charge, C
omega = 2e-3               # detector solid angle, sr
gross, background = 9000, 4540
rho_silica, rho_water = 2.20, 1.00       # g/cm3
stopping = 0.3             # keV/nm, rough, He in silica and silicon
resolution = 15.0          # keV, rough detector resolution
window = 30.0              # keV, width of the oxygen window
min_yield = 0.03           # rough channelled / random yield of silicon
m_He = C.value('alpha particle mass in u')
m_O, m_Si, m_H = 15.999, 28.085, 1.008   # atomic masses, u
e2 = C.e / (4 * np.pi * C.epsilon_0) * 1e9   # eV nm, equal to MeV fm


# ---------- derived formulas ----------
def rutherford(Z, m, energy, angle):
    """Laboratory cross section in cm2/sr for He on a target at rest."""
    root = np.sqrt(1 - (m_He / m * np.sin(angle))**2)
    pref = (2 * Z * e2 / (4 * energy))**2 * 4 / np.sin(angle)**4
    return pref * (root + np.cos(angle))**2 / root * 1e-26


def kinematic(m, angle):
    """Energy after scattering divided by energy before."""
    root = np.sqrt(m**2 - (m_He * np.sin(angle))**2)
    return ((root + m_He * np.cos(angle)) / (m_He + m))**2


# ---------- cross section from trajectories ----------
def cm_angle(b, Z, m, energy):
    """Deflection in the centre-of-mass frame by quadrature, b in fm."""
    d = 2 * Z * e2 / (energy * m / (m + m_He))
    disc = np.sqrt(d * d + 4 * b * b)
    u1 = 2 / (d + disc)            # inverse distance of closest approach
    u2 = (d + disc) / (2 * b * b)
    f = lambda s: 2 * np.sqrt(u1) / (b * np.sqrt(u1 * (1 - s * s) + u2))
    return np.pi - 2 * b * quad(f, 0, 1, epsabs=1e-13, epsrel=1e-12)[0]


def lab_angle(b, Z, m, energy):
    a = cm_angle(b, Z, m, energy)
    return np.arctan2(np.sin(a), np.cos(a) + m_He / m)


def trajectory_result(Z, m, energy, angle):
    b = brentq(lambda x: lab_angle(x, Z, m, energy) - angle, 0.05, 500,
               xtol=1e-11)
    h = 1e-3 * b
    slope = (lab_angle(b + h, Z, m, energy)
             - lab_angle(b - h, Z, m, energy)) / (2 * h)
    sigma = b / (np.sin(angle) * abs(slope)) * 1e-26
    a, r = cm_angle(b, Z, m, energy), m_He / m
    velocity = np.array([np.cos(a) + r, np.sin(a)]) / (1 + r)
    return sigma, velocity @ velocity


for Z, m in ((8, m_O), (14, m_Si)):
    for ang in (theta, np.radians(150.0)):
        s_num, k_num = trajectory_result(Z, m, E, ang)
        assert abs(s_num / rutherford(Z, m, E, ang) - 1) < 1e-4
        assert abs(k_num / kinematic(m, ang) - 1) < 1e-7
sigma_num = trajectory_result(8, m_O, E, theta)[0]
sigma_O = rutherford(8, m_O, E, theta)

# ---------- oxygen density of silica, counted in a bonded network ----------
M_silica = m_Si + 2 * m_O
conv_density = 2 * rho_silica * C.N_A / M_silica * 1e-7
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
sites = np.vstack([fcc, fcc + 0.25])         # silicon sites, cell units
n_oxygen = 0
for i in range(len(sites)):
    for j in range(i):
        delta = sites[i] - sites[j]
        delta -= np.round(delta)
        if np.linalg.norm(delta) < 0.45:     # one bridging O per close pair
            n_oxygen += 1
cell_mass = (len(sites) * m_Si + n_oxygen * m_O) / C.N_A      # g
edge = (cell_mass / rho_silica)**(1 / 3)                      # cm
conv_counted = n_oxygen / edge**2 / (edge * 1e7)
assert abs(conv_counted / conv_density - 1) < 1e-9
assert abs(conv / conv_density - 1) < 0.03   # the rounded value is fair
rho_implied = conv * 1e7 * M_silica / (2 * C.N_A)

# ---------- worked example ----------
ions = charge / C.e
net = gross - background
N_O = net / (ions * omega * sigma_O)
t_app = N_O / conv
shift = water / conv
t_ox = t_app - shift
net_err = np.sqrt(gross + background)
t_err = t_app * net_err / net
assert round(shift, 2) == 0.22
assert shift > 3 * t_err

# ---------- simulated measurement of dry and wet films ----------
rng = np.random.default_rng(7)
samples = 40000
sim_shift = []
for thickness in (1.0, 3.0):
    reading = []
    for molecules in (0.0, water):
        silica_units = conv / 2 * thickness          # SiO2 units per cm2
        oxygen = 2 * silica_units + molecules
        mean = ions * omega * sigma_num * oxygen
        g = rng.poisson(mean + background, samples)
        b = rng.poisson(background, samples)
        assert abs(np.std(g - b) / np.sqrt(mean + 2 * background) - 1) < 0.02
        reading.append(np.mean(g - b) / (ions * omega * sigma_O) / conv)
    sim_shift.append(reading[1] - reading[0])
assert all(abs(s - shift) < 0.002 for s in sim_shift)

# ---------- water as a real layer ----------
n_water = rho_water * C.N_A / (2 * m_H + m_O)        # molecules per cm3
water_thick = water / n_water * 1e7                  # nm
layer = n_water**(2 / 3)                             # one layer, per cm2
assert water_thick > 1.2 * shift and 0.8 < water / layer < 1.2

# ---------- peak position, depth resolution, silicon background ----------
K_O, K_Si = kinematic(m_O, theta), kinematic(m_Si, theta)
exit_path = 1 / abs(np.cos(theta))
loss_O = stopping * (K_O + exit_path)                # keV per nm of depth
loss_Si = stopping * (K_Si + exit_path)
depth_shift = loss_O * t_ox
assert depth_shift < resolution / 3 and K_O < K_Si
a_Si = C.value('lattice parameter of silicon') * 1e2   # cm
depth_Si = (K_Si - K_O) * E * 1e3 / loss_Si          # nm
E_deep = E - stopping * depth_Si * 1e-3
si_seen = 8 / a_Si**3 * window / loss_Si * 1e-7 * min_yield
bg_est = ions * omega * rutherford(14, m_Si, E_deep, theta) * si_seen
assert 0.5 < bg_est / background < 2.0

# ---------- neglected effects ----------
interface_O = 2 / a_Si**2            # one O per Si in one (100) plane
t_interface = interface_O / conv
t_density = N_O / conv_density - t_app
sigma_slow = rutherford(8, m_O, E - stopping * t_app * 1e-3, theta)
loss_effect = sigma_slow / sigma_O - 1
E_cm = E * m_O / (m_O + m_He)
closest = 2 * 8 * e2 / E_cm
radii = 1.2 * (4**(1 / 3) + 16**(1 / 3))
assert closest > 3 * radii
atom = gto.M(atom='O 0 0 0', basis='cc-pvtz', spin=2, verbose=0)
hf = scf.UHF(atom)
hf.kernel()
assert hf.converged
density = np.sum(np.asarray(hf.make_rdm1()), axis=0)
inverse_r = -np.einsum('ij,ji', atom.intor('int1e_nuc'), density) / 8
screen_keV = 2 * inverse_r * C.value('Hartree energy in eV') * 1e-3
screen_ratio = screen_keV / (E_cm * 1e3)
assert screen_ratio < 0.01 and abs(loss_effect) < 0.01
assert t_interface > max(t_density, t_err, t_app * screen_ratio)


def show(label, value, unit=''):
    print(f'{label}: {value} {unit}'.rstrip())


show('Conversion used', f'{conv:.2e}', 'O/(cm2 nm)')
show('Silica density, usual', f'{rho_silica:.2f}', 'g/cm3')
show('Conversion from that density', f'{conv_density:.3e}', 'O/(cm2 nm)')
show('Same, counted in bonded network', f'{conv_counted:.3e}', 'O/(cm2 nm)')
show('Density implied by conversion used', f'{rho_implied:.3f}', 'g/cm3')
show('Beam energy', f'{E:.1f}', 'MeV')
show('Scattering angle', f'{np.degrees(theta):.0f}', 'degrees')
show('Beam charge', f'{charge*1e6:.0f}', 'uC')
show('Number of He ions', f'{ions:.4e}')
show('Solid angle', f'{omega*1e3:.1f}', 'msr')
show('Cross section of O, formula', f'{sigma_O:.4e}', 'cm2/sr')
show('Cross section of O, trajectories', f'{sigma_num:.4e}', 'cm2/sr')
show('Gross counts', gross)
show('Background counts', background)
show('Net counts', net)
show('Standard error of net counts', f'{net_err:.0f}')
show('Oxygen areal density', f'{N_O:.3e}', 'O/cm2')
show('Apparent thickness', f'{t_app:.3f}', 'nm')
show('Water assumed', f'{water:.1e}', 'molecules/cm2')
show('Spurious thickness', f'{shift:.3f}', 'nm')
show('Spurious thickness at usual density', f'{water/conv_density:.3f}', 'nm')
show('Corrected oxide thickness', f'{t_ox:.3f}', 'nm')
show('Counting error of thickness', f'{t_err:.3f}', 'nm')
show('Spurious / corrected thickness', f'{100*shift/t_ox:.1f}', '%')
show('Simulated offset, 1 nm oxide', f'{sim_shift[0]:.3f}', 'nm')
show('Simulated offset, 3 nm oxide', f'{sim_shift[1]:.3f}', 'nm')
show('Water molecules per volume, liquid', f'{n_water:.3e}', 'per cm3')
show('Geometrical thickness of the water', f'{water_thick:.3f}', 'nm')
show('One molecular layer of water', f'{layer:.2e}', 'molecules/cm2')
show('Kinematic factor of O', f'{K_O:.4f}')
show('Kinematic factor of Si', f'{K_Si:.4f}')
show('Stopping power, rough', f'{stopping:.1f}', 'keV/nm')
show('Energy shift top to bottom of oxide', f'{depth_shift:.1f}', 'keV')
show('Detector resolution, rough', f'{resolution:.0f}', 'keV')
show('Oxygen window width', f'{window:.0f}', 'keV')
show('Channelled yield fraction, rough', f'{min_yield:.2f}')
show('Depth of Si under the O peak', f'{depth_Si:.0f}', 'nm')
show('Estimated Si background', f'{bg_est:.0f}', 'counts')
show('Interface oxygen, one Si plane', f'{interface_O:.2e}', 'O/cm2')
show('Interface oxygen as silica', f'{t_interface:.3f}', 'nm')
show('Thickness change at usual density', f'{t_density:.3f}', 'nm')
show('Cross section change, energy loss', f'{100*loss_effect:.2f}', '%')
show('Electron screening energy, UHF/cc-pVTZ', f'{screen_keV:.2f}', 'keV')
show('Screening / centre-of-mass energy', f'{100*screen_ratio:.2f}', '%')
show('Head-on closest approach', f'{closest:.1f}', 'fm')
show('Sum of nuclear radii, rough', f'{radii:.1f}', 'fm')
print('success')
```

Printed output:

```
Conversion used: 4.50e+15 O/(cm2 nm)
Silica density, usual: 2.20 g/cm3
Conversion from that density: 4.410e+15 O/(cm2 nm)
Same, counted in bonded network: 4.410e+15 O/(cm2 nm)
Density implied by conversion used: 2.245 g/cm3
Beam energy: 1.0 MeV
Scattering angle: 100 degrees
Beam charge: 50 uC
Number of He ions: 3.1208e+14
Solid angle: 2.0 msr
Cross section of O, formula: 9.2129e-25 cm2/sr
Cross section of O, trajectories: 9.2129e-25 cm2/sr
Gross counts: 9000
Background counts: 4540
Net counts: 4460
Standard error of net counts: 116
Oxygen areal density: 7.756e+15 O/cm2
Apparent thickness: 1.724 nm
Water assumed: 1.0e+15 molecules/cm2
Spurious thickness: 0.222 nm
Spurious thickness at usual density: 0.227 nm
Corrected oxide thickness: 1.501 nm
Counting error of thickness: 0.045 nm
Spurious / corrected thickness: 14.8 %
Simulated offset, 1 nm oxide: 0.222 nm
Simulated offset, 3 nm oxide: 0.222 nm
Water molecules per volume, liquid: 3.343e+22 per cm3
Geometrical thickness of the water: 0.299 nm
One molecular layer of water: 1.04e+15 molecules/cm2
Kinematic factor of O: 0.5484
Kinematic factor of Si: 0.7140
Stopping power, rough: 0.3 keV/nm
Energy shift top to bottom of oxide: 2.8 keV
Detector resolution, rough: 15 keV
Oxygen window width: 30 keV
Channelled yield fraction, rough: 0.03
Depth of Si under the O peak: 85 nm
Estimated Si background: 4426 counts
Interface oxygen, one Si plane: 6.78e+14 O/cm2
Interface oxygen as silica: 0.151 nm
Thickness change at usual density: 0.035 nm
Cross section change, energy loss: 0.10 %
Electron screening energy, UHF/cc-pVTZ: 1.21 keV
Screening / centre-of-mass energy: 0.15 %
Head-on closest approach: 28.8 fm
Sum of nuclear radii, rough: 4.9 fm
success
```
